# Landau well depth of PbTiO3 and the barrier to bulk reversal

**Problem.** A published Landau expansion for stress-free PbTiO3, with polarization $P$ along the tetragonal axis, is

$$G(P)=a_1P^2+a_{11}P^4+a_{111}P^6,\qquad a_1=a_0(T-T_0),$$

with $a_0=3.8\times10^5$ J m/(C² K), $T_0=752$ K, $a_{11}=-7.3\times10^7$ J m⁵/C⁴ and $a_{111}=2.6\times10^8$ J m⁹/C⁶. Take the cell edges as 0.390 and 0.415 nm.

(a) How deep is the well at 298 K, per unit cell, and how does it compare with $kT$?

(b) Does the comparison mean that a bulk crystal reverses spontaneously?

(c) Which neglected effects change the number most?

The crystal is uniform in (a), at zero field, and electrodes compensate its surface charge. Where $P$ varies in space, add $(g/2)|\nabla P|^2$ with the rough value $g=1\times10^{-10}$ J m³/C².

## (a) The well depth

At 298 K, $a_1=-1.725\times10^8$ J m/C². Write $u=P^2$. A stationary state with $P\neq0$ satisfies

$$\frac{1}{2P}\frac{dG}{dP}=a_1+2a_{11}u+3a_{111}u^2=0.$$

Since $a_1<0$ and $a_{111}>0$, the product of the roots is negative. The positive root is

$$P_s^2=\frac{-a_{11}+\sqrt{a_{11}^2-3a_1a_{111}}}{3a_{111}}=0.573\ \text{C}^2/\text{m}^4,$$

so $P_s=75.7$ µC/cm².

The energy above the well has a double root at $u=P_s^2$, because both the energy difference and its derivative vanish there. Hence

$$G(P)-G(P_s)=a_{111}(P^2-P_s^2)^2(P^2+c).$$

The $P^4$ coefficient on the right is $a_{111}(c-2P_s^2)$. Equating it to $a_{11}$ gives $c=2P_s^2+a_{11}/a_{111}=0.865$ C²/m⁴. Setting $P=0$ gives the depth

$$\Delta=a_{111}cP_s^4=73.9\ \text{MJ/m}^3.$$

The cell volume is $v=0.0631$ nm³, so

$$v\Delta=(7.39\times10^7)(6.31\times10^{-29})\ \text{J}=29\ \text{meV}.$$

At 298 K, $kT=25.7$ meV and $v\Delta/kT=1.13$. The estimate is therefore about 30 meV per cell, close to $kT$.

## (b) Why the crystal does not reverse

**The ratio is not a stability criterion.** As $T$ rises, $v\Delta$ falls and meets $kT$ at 318 K. The polar phase of the same model survives much further. It becomes degenerate with $P=0$ when

$$a_1+a_{11}u+a_{111}u^2=0,\qquad a_1+2a_{11}u+3a_{111}u^2=0.$$

Subtracting the first from the second gives $u=-a_{11}/(2a_{111})$. Substitution into the first gives $a_1=a_{11}^2/(4a_{111})$, or

$$T_c=T_0+\frac{a_{11}^2}{4a_0a_{111}}=766\ \text{K}.$$

Between 318 and 766 K the depth per cell is below $kT$, yet the polar state has the lowest free energy. Moreover, $G$ is a free energy, whose coefficients already contain thermal averaging. Multiplying its density by $v$ does not create an independent two-state object of one cell.

**A cell is tied to its neighbours.** Put the gradient term on a cubic lattice of spacing $b=v^{1/3}=0.398$ nm. If the six neighbours are held at $+P_s$, each bond costs $v(g/2)(P-P_s)^2/b^2$. The energy density of the central cell is

$$G(P)+\frac{3g}{b^2}(P-P_s)^2.$$

Its curvature is $G''+6g/b^2$, where $G''=2a_1+12a_{11}u+30a_{111}u^2$. The minimum of $G''$ lies at $u=-a_{11}/(5a_{111})$, where

$$G''_{\min}=2a_1-\frac{6a_{11}^2}{5a_{111}}=-3.7\times10^8\ \text{J m/C}^2.$$

The coupling adds $6g/b^2=3.8\times10^9$ in the same unit. The sum is positive for every $P$, so the held cell has one well, at $+P_s$. This remains true for any $g$ above $0.98\times10^{-11}$ J m³/C², a tenth of the value used. A single well does not by itself keep cells positive: at $g=10^{-11}$ J m³/C² the well is soft, and a Monte Carlo run like the one below, on $8^3$ cells, has about 13% of the cells negative and a mean near 45 µC/cm². Forcing the cell to $-P_s$ costs a gradient energy

$$v\frac{3g}{b^2}(2P_s)^2=12gbP_s^2=1.7\ \text{eV}.$$

A Monte Carlo calculation at 298 K illustrates the difference. It used $6^3$ cells with periodic boundaries, all started at $+P_s$, and 4000 sweeps, of which the first quarter was discarded. Without coupling, half the cells were negative on average and the mean polarization was $-0.4$ µC/cm². With coupling, no cell was negative in the recorded sweeps, and the lattice mean never fell below 65.7 µC/cm². Its average, 70.9 µC/cm², lies below $P_s$. Using thermally averaged coefficients as a cell energy counts some fluctuations twice, so this run illustrates the role of coupling and does not predict the polarization.

**Uniform reversal costs a volume.** If $N$ cells move together, their energy is $NvG(P)$ and the barrier through $P=0$ is $Nv\Delta$. For overdamped thermal motion over a high barrier,

$$\text{rate}\propto\exp\left(-\frac{Nv\Delta}{kT}\right).$$

The prefactor does not depend on $N$ if the friction also grows as $N$. The relaxation eigenvalues of the corresponding diffusion equation for 8 and 16 cells give a fall of 1.131 in the logarithm of the rate per added cell, against $v\Delta/kT=1.133$.

With a rough attempt rate of $10^{12}$ s⁻¹, a mean wait of ten years requires a barrier of $kT\ln(3.2\times10^{20})=47\,kT$. This is reached at $N=47/1.13\approx42$ cells. The closeness of $v\Delta$ to $kT$ thus matters for a coherent block of a few dozen cells, not for a bulk crystal. This count uses bulk coefficients and full screening; a real particle about 1.4 nm across has surface and depolarization effects that the model omits.

**Walls reduce the cost to an area.** A large crystal need not pass through $P=0$ everywhere at once. For a flat wall, with $P$ parallel to the wall so that no bound charge appears, minimize

$$\int\left[G(P)-G(P_s)+\frac g2\left(\frac{dP}{dx}\right)^2\right]dx.$$

The Euler–Lagrange equation is $gP''=dG/dP$. Multiplying by $P'$ and integrating, with $P'=0$ far away, gives $(g/2)P'^2=G-G(P_s)$. The two parts of the integrand are therefore equal, and changing variable from $x$ to $P$ gives

$$\sigma=\int_{-P_s}^{P_s}\sqrt{2g[G(P)-G(P_s)]}\,dP.$$

The factorized energy turns this into

$$\sigma=2\sqrt{2ga_{111}}\int_0^{P_s}(P_s^2-P^2)\sqrt{P^2+c}\,dP.$$

Let $r=\sqrt{P_s^2+c}$ and $\ell=\operatorname{arsinh}(P_s/\sqrt c)$. Integrating the derivative of $P\sqrt{P^2+c}$, which is $2\sqrt{P^2+c}-c/\sqrt{P^2+c}$, gives

$$\int_0^{P_s}\sqrt{P^2+c}\,dP=\frac{P_sr+c\ell}{2}.$$

The derivative of $P(P^2+c)^{3/2}$ is $(4P^2+c)\sqrt{P^2+c}$, so

$$\int_0^{P_s}P^2\sqrt{P^2+c}\,dP=\frac{P_sr(2P_s^2+c)-c^2\ell}{8}.$$

Multiplying the first integral by $P_s^2$ and subtracting the second yields

$$\sigma=\frac{\sqrt{2ga_{111}}}{4}\left[P_sr(2P_s^2-c)+c\ell(4P_s^2+c)\right]=130\ \text{mJ/m}^2.$$

In a periodic cube of edge $L$, a reversed slab has two walls and costs $2\sigma L^2$. The slab can widen at no further cost in this continuum model. For $L$ much larger than the wall width, the slab can also form without exceeding this cost. Let $P$ follow the wall profile from $+P_s$ down to a value $p$ and then return along the mirror image. By the same change of variable this costs $2L^2\int_p^{P_s}\sqrt{2g[G(P)-G(P_s)]}\,dP$, which rises to $2\sigma L^2$ as $p$ falls to $-P_s$. Comparing $2\sigma L^2$ with the straight uniform barrier $\Delta L^3$ shows that walls are cheaper for

$$L>\frac{2\sigma}{\Delta}=3.5\ \text{nm}.$$

This crossover is rough, because the two walls overlap at that size; the exact periodic profile is already cheaper from about 3.3 nm. For $L=10$ nm, with $P$ kept on the tetragonal axis, the uniform barrier is 461 eV and the two-wall barrier is 163 eV, or $6300\,kT$. With the same attempt rate, the wait is about $10^{2700}$ s. An error of ten powers of ten in the attempt rate would change that exponent by ten.

**A local fluctuation shrinks.** At zero field $+P_s$ and $-P_s$ have equal energy. Leave out the bound charge on a curved wall, which only adds to the cost. A reversed sphere much larger than the wall width then costs $4\pi R^2\sigma$, which rises with $R$, so it has no size beyond which growth is favoured. An opposing field $E$ adds a gain of $2P_sE$ per volume:

$$W(R)=4\pi R^2\sigma-\frac{8\pi}{3}R^3P_sE.$$

Setting $dW/dR=8\pi R(\sigma-RP_sE)=0$ gives

$$R^*=\frac{\sigma}{P_sE},\qquad W^*=\frac{4\pi\sigma^3}{3P_s^2E^2}.$$

At 0.1 MV/cm these are 17 nm and about 1000 eV. For this value of $\sigma$ it is a lower estimate, because bound charge is still left out. Its cost also grows as $R^3$ and, for an isolated sphere, exceeds the field gain at this field, so only a long, thin nucleus could grow. Homogeneous nucleation is therefore out of reach at this field.

| Case at 298 K | Barrier (eV) | Barrier/$kT$ |
|---|---:|---:|
| One cell, treated as free | 0.029 | 1.1 |
| 42 cells, uniform through $P=0$ | 1.2 | 48 |
| 10 nm cube, uniform through $P=0$ | 461 | 18 000 |
| 10 nm cube, two walls | 163 | 6300 |
| Sphere in bulk, 0.1 MV/cm, without bound charge | 1000 | 39 000 |

## (c) What changes the number

For a single cell, the coupling to its neighbours and the bound charge matter most: with the surroundings frozen, each is estimated at about 2 eV, against a well depth of 29 meV. Rotation and clamping change the uniform barrier by factors of about two and three.

**Rotation lowers the uniform barrier.** The polarization can turn instead of passing through zero. With $X,Y,Z$ the squares of its three components, the full cubic expansion adds

$$a_{12}(XY+YZ+ZX)+a_{112}[X^2(Y+Z)+Y^2(X+Z)+Z^2(X+Y)]+a_{123}XYZ$$

to the single-axis terms. Here $a_{12}=7.5\times10^8$ J m⁵/C⁴, and $a_{112}=6.1\times10^8$ and $a_{123}=-3.7\times10^9$ J m⁹/C⁶. To leave the well along $z$, a path must reach a surface where another component equals $P_z$ in size. By symmetry take $X=Z\ge Y$. A grid search over this surface, up to 1 C/m² in $P_x=P_z$, puts its lowest energy at $Y=0$, where

$$G=2a_1X+(2a_{11}+a_{12})X^2+2(a_{111}+a_{112})X^3.$$

The minimum is at $X=0.166$ C²/m⁴, with $G=-32.7$ MJ/m³. The barrier is $73.9-32.7=41.2$ MJ/m³, or 16 meV per cell.

A path attains this bound. From the saddle, keep $S=X+Z$ fixed and set $Z-X=2d$. The energy changes by

$$d^2\left[2a_{11}-a_{12}+(3a_{111}-a_{112})S\right],$$

which is negative at $S=0.332$ C²/m⁴. The energy falls until $P$ lies along $z$, and then falls further as $P$ grows to $P_s$. Two such quarter turns reverse the polarization.

The well depth is therefore not the lowest uniform barrier, but the lower one is still proportional to volume. If the block turns coherently, the ten-year size grows from 42 to 75 cells, an edge of 1.7 nm. That is an underestimate for a block with free faces. The saddle has curvature $-5.6\times10^8$ J m/C² along the turning direction, so above an edge of $\pi\sqrt{g/(5.6\times10^8)}=1.3$ nm a non-uniform turn is cheaper. For the 10 nm cube the uniform barrier becomes $461\times16.2/29.1=257$ eV, still above the two-wall value. Rotation can also act in walls. A flat wall normal to $x$ between $P$ along $z$ and $P$ along $y$ carries no bound charge and costs 65 mJ/m² with the same $g$. Reversal in two quarter turns would then cost 81 eV in the 10 nm cube. This leaves out the elastic misfit across such a wall, which adds to the cost. The barrier still scales with area and is thousands of $kT$.

**Clamping raises the barrier.** The 29 meV allows the cell to become cubic at $P=0$. If the surroundings freeze the spontaneous strain $\mathbf e=\mathbf QP_s^2$, an elastic term is added:

$$G(P)+\tfrac12(P_s^2-P^2)^2\,\mathbf Q^{\mathsf T}\mathbf C\mathbf Q.$$

Here $\mathbf Q=(Q_{12},Q_{12},Q_{11})$, with $Q_{11}=0.089$ and $Q_{12}=-0.026$ m⁴/C². The stiffness $\mathbf C$ is the inverse of the normal-strain compliance matrix, with $s_{11}=8.0\times10^{-12}$ and $s_{12}=-2.5\times10^{-12}$ Pa⁻¹. Both terms fall as $|P|$ grows from 0 to $P_s$, so the top stays at $P=0$. The elastic term there is 64 meV per cell, and the straight barrier becomes 93 meV. Mechanical conditions thus move the number by a factor of three.

**Bound charge penalizes an isolated reversed cell.** Treat the cell as a sphere whose polarization changes by $2P_s$ in a background of relative permittivity $\varepsilon_b=7$, a rough value. The opposing field is $2P_s/(3\varepsilon_0\varepsilon_b)$. Half its product with $2P_s$ is the energy density

$$\frac{(2P_s)^2}{6\varepsilon_0\varepsilon_b},$$

or 2.4 eV per cell. This assumes surroundings that respond through $\varepsilon_b$ alone; further relaxation of the lattice would lower it, perhaps tenfold. The model's own uniform permittivity along the axis, $\varepsilon_b+1/[\varepsilon_0G''(P_s)]\approx73$, would give about 0.2 eV.

**The wall is narrow.** Its half-width, $P_s\sqrt{g/(2\Delta)}=0.62$ nm, is less than two lattice spacings. Recomputing it on the lattice, centred on a cell, gives 128 instead of 130 mJ/m². The uncertainty in $g$ matters more, since $\sigma\propto\sqrt g$: halving $g$ lowers $\sigma$ by 29%. Rotation inside the wall and elastic misfit are also omitted from $\sigma$. They could change its value, but not the scaling of a flat wall's energy with area.

**Comparison with real material.** The model's polarization and transition temperature are near the rough values for PbTiO3 crystals, 75 µC/cm² and 760 K. This is no independent success, because such coefficients are fitted to data of this kind. The polar state becomes unstable to uniform straight reversal when the opposing field equals the maximum of $-dG/dP$ between 0 and $P_s$, which gives a coercive field of 1.6 MV/cm. Perovskite ferroelectric films can switch at fields of roughly 0.1 MV/cm. A likely reason is that real films are not homogeneous: electrodes, defects and existing walls can supply easier starting places.

The size of that effect can be estimated. One cubic centimetre holds $1.6\times10^{22}$ cells. If each is a possible site with the attempt rate above, one nucleation event per microsecond allows a barrier of

$$kT\left[\ln(10^{6})+\ln(1.6\times10^{22})\right]=65\,kT=1.7\ \text{eV}.$$

The homogeneous sphere needs about 1000 eV at 0.1 MV/cm even without bound charge. For the $g$ used here, switching at that field and speed therefore requires sites that lower the barrier several hundredfold, or walls that are already present. The factor is about 600 for this 180° nucleus, and about 300 for a nucleus turned by 90° if its charge and elastic misfit are also left out. Since $W^*\propto\sigma^3\propto g^{3/2}$, halving $g$ would reduce the charge-free 180° factor to about 210.

## Numbers as computed

```
temperature: 298.15 K
Curie-Weiss temperature: 752.15 K
slope of a1: 3.8e+05 J m/(C^2 K)
a1 at 25 C: -1.725e+08 J m/C^2
a11: -7.3e+07 J m^5/C^4
a111: 2.6e+08 J m^9/C^6
cell edge a: 0.39 nm
cell edge c: 0.415 nm
cell volume: 0.06312 nm^3
equal-volume cube edge b: 0.3982 nm
Ps^2: 0.5731 C^2/m^4
Ps: 75.7 uC/cm^2
c in factorized energy: 0.8654 C^2/m^4
well depth: 73.91 MJ/m^3
well depth per cell: 29.12 meV
kT: 25.69 meV
depth per cell / kT: 1.133
depth per cell equals kT at: 318.2 K
transition temperature: 765.6 K
gradient coefficient g: 1e-10 J m^3/C^2
g needed for single well: 9.77e-12 J m^3/C^2
wells of a cell, free / held: 2 / 1
gradient cost of one flipped cell: 1.71 eV
MC mean P, uncoupled: -0.42 uC/cm^2
MC mean P, coupled: 70.9 uC/cm^2
MC lowest lattice mean, coupled: 65.7 uC/cm^2
MC negative fraction, uncoupled: 0.504
MC negative fraction, coupled: 0
rate exponent per added cell: 1.131
attempt rate: 1e+12 1/s
ten-year block, straight: 41.6 cells
ten-year block, rotation: 74.7 cells
ten-year edge, rotation: 1.68 nm
wall energy: 130.4 mJ/m^2
wall half-width: 0.623 nm
wall energy on lattice: 128.4 mJ/m^2
edge where walls become cheaper: 3.53 nm
cube edge: 10 nm
cube barrier, uniform: 461.3 eV
cube barrier, two walls: 162.7 eV
two-wall barrier / kT: 6333
log10(two-wall waiting time / s): 2739
applied field: 0.1 MV/cm
critical nucleus radius: 17.2 nm
critical nucleus barrier: 1.01e+03 eV
intrinsic coercive field: 1.61 MV/cm
a12: 7.5e+08 J m^5/C^4
a112: 6.1e+08 J m^9/C^6
a123: -3.7e+09 J m^9/C^6
rotation barrier per cell: 16.2 meV
Q11, Q12: 0.089, -0.026 m^4/C^2
s11, s12: 8.00e-12, -2.50e-12 1/Pa
elastic addition per cell: 64.2 meV
clamped barrier per cell: 93.3 meV
background permittivity: 7
depolarization per flipped cell: 2.43 eV
```
